# Singlet-Triplet Gap from Broken-Symmetry Energies, Tested on Stretched Hydrogen: a program that tests the result

```python
# Result under test: Yamaguchi's estimate of the singlet-triplet gap of a radical pair,
#   J = (E_BS - E_T) / (<S2>_T - <S2>_BS),   gap = E_T - E_S = -2 J,   H = -2 J S1.S2,
# compared with full configuration interaction (FCI) for stretched H2.
# E_BS: broken-symmetry determinant, orbital a (spin up) and orbital b (spin down).
# E_T: high-spin Hartree-Fock triplet.  c = <S2>_BS/2: triplet weight in the BS state.
# E_PS: energy of the singlet part of the BS state; E_T': energy of its triplet part.
# Exact error for two electrons:
#   gap_FCI - gap_Y = (E_PS - E_S,FCI) - (E_T - E_T,FCI) + c/(1-c) (E_T' - E_T)
# Hartree atomic units, but SI units for the magnetic terms; gaps are printed in
# millihartree (mEh).
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, ao2mo, fci, lib

BASIS = "aug-cc-pvtz"
R_MAIN = 5.0


def make_molecule(distance, basis, spin=0):
    return gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]], unit="Bohr",
                 basis=basis, spin=spin, verbose=0)


def prepare(distance, basis):
    """Integrals in an orthonormal basis and one localized start orbital per atom."""
    mol = make_molecule(distance, basis)
    overlap = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    w, u = np.linalg.eigh(overlap)
    x = (u / np.sqrt(w)) @ u.T
    root = (u * np.sqrt(w)) @ u.T
    n = len(w)
    starts = []
    for block in (slice(0, n // 2), slice(n // 2, n)):
        vec = np.zeros(n)
        vec[block] = eigh(core[block, block], overlap[block, block])[1][:, 0]
        starts.append(root @ vec)
    eri = ao2mo.incore.full(mol.intor("int2e", aosym="s8"), x)
    return dict(mol=mol, x=x, h=x.T @ core @ x, eri=eri, n=n,
                enuc=mol.energy_nuc(), starts=starts)


def coulomb(eri, density):
    packed = lib.pack_tril(2 * density - np.diag(np.diag(density)))
    return lib.unpack_tril(eri @ packed)


def broken_symmetry(p):
    """Alternate exact minimization over a and over b; the energy never rises."""
    a, b = p["starts"]
    for _ in range(4000):
        old_a, old_b = a, b
        a = np.linalg.eigh(p["h"] + coulomb(p["eri"], np.outer(b, b)))[1][:, 0]
        a = a * np.sign(a @ old_a)
        b = np.linalg.eigh(p["h"] + coulomb(p["eri"], np.outer(a, a)))[1][:, 0]
        b = b * np.sign(b @ old_b)
        if np.linalg.norm(a - old_a) + np.linalg.norm(b - old_b) < 1e-9:
            break
    else:
        raise RuntimeError("broken-symmetry iteration did not converge")
    energy = (a @ p["h"] @ a + b @ p["h"] @ b
              + a @ coulomb(p["eri"], np.outer(b, b)) @ a + p["enuc"])
    return a, b, energy


def triplet_orbitals(p, exchange_matrix):
    n = p["n"]
    q = np.linalg.qr(np.array(p["starts"]).T)[0]
    density = q @ q.T
    for _ in range(1000):
        exchange = (exchange_matrix @ density.ravel()).reshape(n, n)
        fock = p["h"] + coulomb(p["eri"], density) - exchange
        orbs = np.linalg.eigh((fock + fock.T) / 2)[1][:, :2]
        new = orbs @ orbs.T
        if np.linalg.norm(new - density) < 1e-9:
            return orbs
        density = 0.7 * new + 0.3 * density
    raise RuntimeError("triplet iteration did not converge")


def solve_pair(distance, basis):
    p = prepare(distance, basis)
    n, enuc = p["n"], p["enuc"]
    a, b, e_bs = broken_symmetry(p)
    full = ao2mo.restore(1, p["eri"], n)
    ham = np.ascontiguousarray(full.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
    orbs = triplet_orbitals(p, ham)
    ham = ham + np.kron(p["h"], np.eye(n))
    ham += np.kron(np.eye(n), p["h"])

    def weighted_energy(coef):
        v = coef.ravel()
        return v @ (ham @ v) + enuc * (v @ v)

    pair = np.outer(orbs[:, 0], orbs[:, 1])
    e_t = weighted_energy((pair - pair.T) / np.sqrt(2))
    # FCI: symmetric products are singlets, antisymmetric products are triplets
    i, j = np.triu_indices(n)
    scale = np.where(i == j, np.sqrt(0.5), 1.0)
    direct = ham[np.ix_(i * n + j, i * n + j)]
    swapped = ham[np.ix_(i * n + j, j * n + i)]
    sym = (direct + swapped) * np.outer(scale, scale)
    off = np.flatnonzero(i != j)
    anti = (direct - swapped)[np.ix_(off, off)]
    s_fci = eigh(sym, eigvals_only=True, subset_by_index=[0, 0])[0] + enuc
    t_fci = eigh(anti, eigvals_only=True, subset_by_index=[0, 0])[0] + enuc
    # spin parts of the broken-symmetry product
    product = np.outer(a, b)
    part_s, part_t = (product + product.T) / 2, (product - product.T) / 2
    s2 = 1 - (a @ b) ** 2
    c = s2 / 2
    e_ps = weighted_energy(part_s) / np.sum(part_s ** 2)
    triplet_share = weighted_energy(part_t)
    coupling = (e_bs - e_t) / (2 - s2)
    r = dict(p=p, s=abs(a @ b), s2=s2, c=c, e_bs=e_bs, e_t=e_t, e_ps=e_ps,
             s_fci=s_fci, t_fci=t_fci, share=triplet_share, J=coupling,
             raw=e_t - e_bs, yam=-2 * coupling, fci=t_fci - s_fci,
             miss_s=e_ps - s_fci, miss_t=e_t - t_fci,
             mismatch=(triplet_share - c * e_t) / (1 - c))
    # the BS energy is the spin-weighted mean, and the error has three parts
    assert abs(e_bs - (1 - c) * e_ps - triplet_share) < 1e-9
    assert abs(r["fci"] - r["yam"] - (r["miss_s"] - r["miss_t"] + r["mismatch"])) < 1e-9
    # variational bounds
    assert min(r["miss_s"], r["miss_t"], r["mismatch"]) > -1e-9
    return r


# --- spin algebra from the definitions -------------------------------------------
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
dot = sum(np.kron(m, m) for m in (sx, sy, sz)).real
levels = np.linalg.eigvalsh(-2 * (-0.3) * dot)      # J = -0.3: singlet is lowest
assert np.allclose(levels[1:] - levels[0], 0.6)

lower, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
annihilate = []
for mode in range(4):                               # modes: 1 up, 2 up, 1 down, 2 down
    op = np.eye(1)
    for k in range(4):
        op = np.kron(op, parity if k < mode else lower if k == mode else one)
    annihilate.append(op)
create = [op.T for op in annihilate]
s_plus = create[0] @ annihilate[2] + create[1] @ annihilate[3]
s_z = 0.5 * sum(sign * create[k] @ annihilate[k] for k, sign in enumerate((1, 1, -1, -1)))
s_squared = s_plus.T @ s_plus + s_z @ s_z + s_z
vacuum = np.eye(16)[0]
for s in (0.0, 0.35, 0.8, 1.0):
    state = create[0] @ (s * create[2] + np.sqrt(1 - s * s) * create[3]) @ vacuum
    assert abs(state @ s_squared @ state - (1 - s * s)) < 1e-12
high_spin = create[0] @ create[1] @ vacuum
assert abs(high_spin @ s_squared @ high_spin - 2) < 1e-12

# --- own FCI against the library's FCI, small basis -------------------------------
small = solve_pair(3.0, "cc-pvdz")
roots = fci.direct_spin1.kernel(small["p"]["h"], small["p"]["eri"], small["p"]["n"],
                                (1, 1), nroots=2)[0] + small["p"]["enuc"]
assert np.allclose(roots, [small["s_fci"], small["t_fci"]], atol=1e-8)

# --- minimal basis: one triplet only, so the estimate is a lower bound ------------
minimal = solve_pair(4.0, "sto-3g")
assert abs(minimal["miss_t"]) < 1e-9 and abs(minimal["mismatch"]) < 1e-9
assert minimal["yam"] < minimal["fci"]

# --- scan in the main basis --------------------------------------------------------
distances = (1.4, 3.0, 4.0, R_MAIN, 6.0, 8.0)
scan = {d: solve_pair(d, BASIS) for d in distances}
main = scan[R_MAIN]
for d in (4.0, R_MAIN, 6.0):
    assert abs(scan[d]["yam"] - scan[d]["fci"]) < abs(scan[d]["raw"] - scan[d]["fci"])
assert scan[1.4]["s2"] < 1e-6

# own Hartree-Fock solutions against the library's solver
p = main["p"]
start = np.array([np.outer(p["x"] @ v, p["x"] @ v) for v in p["starts"]])
uhf = scf.UHF(p["mol"])
uhf.conv_tol = 1e-11
assert abs(uhf.kernel(dm0=start) - main["e_bs"]) < 1e-8
assert abs(uhf.spin_square()[0] - main["s2"]) < 1e-5
uhf_t = scf.UHF(make_molecule(R_MAIN, BASIS, spin=2))
uhf_t.conv_tol = 1e-11
assert abs(uhf_t.kernel() - main["e_t"]) < 1e-8
assert abs(uhf_t.spin_square()[0] - 2) < 1e-8


# --- onset of symmetry breaking (Coulson-Fischer distance) -------------------------
def lowest_stability_eigenvalue(distance):
    rhf = scf.RHF(make_molecule(distance, BASIS))
    rhf.conv_tol = 1e-11
    rhf.kernel()
    g, virtual = rhf.mo_coeff[:, 0], rhf.mo_coeff[:, 1:]
    vj, vk = rhf.get_jk(rhf.mol, np.outer(g, g))
    m = virtual.T @ (rhf.get_fock() - vj - vk) @ virtual
    return np.linalg.eigvalsh(m)[0] - rhf.mo_energy[0]


r_onset = brentq(lowest_stability_eigenvalue, 2.0, 2.8, xtol=1e-4)
s2_sides = []
for shift in (-0.2, 0.2):
    a, b, _ = broken_symmetry(prepare(r_onset + shift, BASIS))
    s2_sides.append(1 - (a @ b) ** 2)
assert s2_sides[0] < 1e-6 and s2_sides[1] > 0.05

# --- long range: missing correlation is dispersion, common to both states ----------
atom = gto.M(atom="H", basis=BASIS, spin=1, verbose=0)
e_at, c_at = eigh(atom.intor("int1e_kin") + atom.intor("int1e_nuc"),
                  atom.intor("int1e_ovlp"))
z = (c_at.T @ atom.intor("int1e_r")[2] @ c_at[:, 0])[1:]
omega = e_at[1:] - e_at[0]
c6 = 6 * np.sum(np.outer(z ** 2, z ** 2) / (omega[:, None] + omega[None, :]))
R_FAR = 12.0
far = solve_pair(R_FAR, BASIS)
dispersion = c6 / R_FAR ** 6
# the upper margin allows for the higher multipoles, which fall faster than R^-6
assert 0.9 < far["miss_s"] / dispersion < 1.35
assert 0.9 < far["miss_t"] / dispersion < 1.35

# --- effects outside the model, for the main distance -------------------------------
double_zeta = solve_pair(R_MAIN, "aug-cc-pvdz")
pc = const.physical_constants
hartree, bohr = pc["Hartree energy"][0], pc["atomic unit of length"][0]
electron_moment = abs(pc["electron g factor"][0]) * pc["Bohr magneton"][0]
proton_moment = pc["proton g factor"][0] * pc["nuclear magneton"][0]
hyperfine = 2 / 3 * const.mu_0 * electron_moment * proton_moment / (np.pi * bohr ** 3)
assert abs(hyperfine / const.h / 1.4e9 - 1) < 0.05  # rough measured size, 1.4 GHz
dipole_unit = const.mu_0 / (4 * np.pi) * electron_moment ** 2 / (R_MAIN * bohr) ** 3
dipole_levels = np.linalg.eigvalsh(dot - 3 * np.kron(sz, sz))
dipolar = dipole_unit * (dipole_levels[-1] - dipole_levels[0])
assert abs(dipolar / dipole_unit - 1.5) < 1e-12
thermal = const.k * 300 / hartree
to_mev = 1e3 * pc["Hartree energy in eV"][0]

# --- output --------------------------------------------------------------------------
print(f"H2, basis {BASIS}, {main['p']['n']} functions; main distance {R_MAIN:.1f} bohr")
print(f"orbital overlap |<a|b>|            {main['s']:.5f}")
print(f"<S2> of BS state                   {main['s2']:.5f}")
print(f"triplet weight c                   {main['c']:.5f}")
print(f"E_BS                               {main['e_bs']:.7f} Eh")
print(f"E_T (Hartree-Fock)                 {main['e_t']:.7f} Eh")
print(f"E_PS (singlet part of BS)          {main['e_ps']:.7f} Eh")
print(f"E_T' (triplet part of BS)          {main['share'] / main['c']:.7f} Eh")
print(f"E_S (FCI)                          {main['s_fci']:.7f} Eh")
print(f"E_T (FCI)                          {main['t_fci']:.7f} Eh")
print(f"J (Yamaguchi)                      {1e3 * main['J']:.4f} mEh")
for label, key in (("gap, Yamaguchi", "yam"), ("gap, FCI", "fci")):
    print(f"{label:34s} {1e3 * main[key]:.4f} mEh = {to_mev * main[key]:.2f} meV")
print(f"gap_FCI - gap_Yamaguchi            {1e3 * (main['fci'] - main['yam']):.4f} mEh")
print("Gaps in mEh: raw = E_T-E_BS, twice = 2(E_T-E_BS)")
print("R/bohr   <S2>_BS       raw      twice  Yamaguchi        FCI  Yam/FCI")
for d, r in scan.items():
    print(f"{d:5.1f} {r['s2']:10.5f} {1e3 * r['raw']:10.4f} {2e3 * r['raw']:10.4f} "
          f"{1e3 * r['yam']:10.4f} {1e3 * r['fci']:10.4f} {r['yam'] / r['fci']:8.4f}")
print("Error terms in mEh: A = E_PS-E_S,FCI; B = E_T-E_T,FCI; C = c/(1-c)(E_T'-E_T)")
print("R/bohr         A          B          C      A-B+C")
for d, r in scan.items():
    total = r["miss_s"] - r["miss_t"] + r["mismatch"]
    print(f"{d:5.1f} {1e3 * r['miss_s']:10.4f} {1e3 * r['miss_t']:10.4f} "
          f"{1e3 * r['mismatch']:10.4f} {1e3 * total:10.4f}")
print(f"Coulson-Fischer distance           {r_onset:.3f} bohr")
print(f"<S2>_BS 0.2 bohr below / above it  {s2_sides[0]:.5f} / {s2_sides[1]:.5f}")
print(f"STO-3G, 4 bohr: Yamaguchi, FCI     {1e3 * minimal['yam']:.4f}, "
      f"{1e3 * minimal['fci']:.4f} mEh")
print(f"C6 from atomic excitations         {c6:.3f} Eh bohr^6")
print(f"A and B over C6/R^6 at {R_FAR:.0f} bohr     {far['miss_s'] / dispersion:.3f}, "
      f"{far['miss_t'] / dispersion:.3f}")
print(f"aug-cc-pVDZ, 5 bohr: Yamaguchi, FCI {1e3 * double_zeta['yam']:.4f}, "
      f"{1e3 * double_zeta['fci']:.4f} mEh")
print(f"FCI gap at 5 bohr over that at 6   {main['fci'] / scan[6.0]['fci']:.3f}")
print(f"hyperfine splitting of free H atom {1e3 * hyperfine / hartree:.2e} mEh")
print(f"dipolar triplet splitting, 5 bohr  {1e3 * dipolar / hartree:.2e} mEh")
print(f"thermal energy kT at 300 K         {1e3 * thermal:.4f} mEh")
print("ALL CHECKS PASSED")
```

It prints:

```
H2, basis aug-cc-pvtz, 46 functions; main distance 5.0 bohr
orbital overlap |<a|b>|            0.12158
<S2> of BS state                   0.98522
triplet weight c                   0.49261
E_BS                               -1.0001307 Eh
E_T (Hartree-Fock)                 -0.9979264 Eh
E_PS (singlet part of BS)          -1.0023940 Eh
E_T' (triplet part of BS)          -0.9977995 Eh
E_S (FCI)                          -1.0033271 Eh
E_T (FCI)                          -0.9982884 Eh
J (Yamaguchi)                      -2.1722 mEh
gap, Yamaguchi                     4.3445 mEh = 118.22 meV
gap, FCI                           5.0387 mEh = 137.11 meV
gap_FCI - gap_Yamaguchi            0.6942 mEh
Gaps in mEh: raw = E_T-E_BS, twice = 2(E_T-E_BS)
R/bohr   <S2>_BS       raw      twice  Yamaguchi        FCI  Yam/FCI
  1.4   -0.00000   355.2627   710.5254   355.2627   389.2407   0.9127
  3.0    0.67318    47.1822    94.3645    71.1210    84.8078   0.8386
  4.0    0.93081    10.4306    20.8611    19.5112    22.8128   0.8553
  5.0    0.98522     2.2043     4.4087     4.3445     5.0387   0.8622
  6.0    0.99689     0.4406     0.8812     0.8784     1.0058   0.8734
  8.0    0.99987     0.0151     0.0302     0.0302     0.0344   0.8783
Error terms in mEh: A = E_PS-E_S,FCI; B = E_T-E_T,FCI; C = c/(1-c)(E_T'-E_T)
R/bohr         A          B          C      A-B+C
  1.4    39.6057     5.6277    -0.0000    33.9780
  3.0    13.4033     1.8613     2.1448    13.6868
  4.0     3.4825     0.8393     0.6584     3.3015
  5.0     0.9331     0.3621     0.1232     0.6942
  6.0     0.2590     0.1521     0.0204     0.1273
  8.0     0.0330     0.0293     0.0005     0.0042
Coulson-Fischer distance           2.299 bohr
<S2>_BS 0.2 bohr below / above it  -0.00000 / 0.27610
STO-3G, 4 bohr: Yamaguchi, FCI     16.4296, 16.4468 mEh
C6 from atomic excitations         6.506 Eh bohr^6
A and B over C6/R^6 at 12 bohr     1.083, 1.082
aug-cc-pVDZ, 5 bohr: Yamaguchi, FCI 4.3684, 4.9171 mEh
FCI gap at 5 bohr over that at 6   5.010
hyperfine splitting of free H atom 2.16e-04 mEh
dipolar triplet splitting, 5 bohr  6.40e-04 mEh
thermal energy kT at 300 K         0.9500 mEh
ALL CHECKS PASSED
```
